# Hinshelwood energy sharing and the rate of strong-collision activation: verification in Python

```python
"""
Result under test: for s classical oscillators and strong collisions,
low-pressure activation is omega*exp(-x)*F, F = sum(x**j/j!, j=0..s-1).
F is the enhancement over one oscillator; x = E0/(kT), E0 is the critical
energy and omega the collision frequency. Its leading term is
L = x**(s-1)/(s-1)!, accurate when x is much larger than s-1.
Energies inside functions are in units of kT unless a name says otherwise.
Silane inputs are rough typical values. The sizes found for quantization,
anharmonicity and rotation depend on where E0 falls among the grouped levels.
"""
import numpy as np
from math import exp, factorial, log, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import comb, gamma, gammainc, gammaincc


def finite_sum(s, x):
    return sum(x**j / factorial(j) for j in range(s))


def leading(s, x):
    return x**(s - 1) / factorial(s - 1)


# Direct phase-space sampling: each oscillator has one p and one q.
rng = np.random.default_rng(12)
phase = rng.normal(size=(400000, 4, 2))
oscillator = 0.5 * np.sum(phase**2, axis=2)
total = oscillator.sum(axis=1)
sampled = np.mean(total >= 8)
assert abs(sampled / (exp(-8) * finite_sum(4, 8)) - 1) < 0.04
# Chance that one oscillator holds 40 percent of a high total energy.
high = total > 8
share = np.mean(oscillator[high, 0] / total[high] > 0.4)
assert abs(share - 0.6**3) < 0.015

# High-threshold test: add discretized oscillator energies one at a time.
step = 0.01
single = (1 - exp(-step)) * np.exp(-step * np.arange(7000))
distribution = single.copy()
for s in range(2, 10):
    distribution = np.convolve(distribution, single)[:7000]
    if s % 2:
        start = 3000 - (s - 1) // 2   # cell edge at energy 30
        tail = distribution[start:].sum()
        assert abs(tail * exp(30) / finite_sum(s, 30) - 1) < 1e-3

# Bounds and approach to the leading term, using the incomplete gamma.
for s in (2, 5, 9):
    for x_test in (10.0, 31.0, 200.0):
        ratio = gammaincc(s, x_test) * exp(x_test) / leading(s, x_test)
        small = (s - 1) / x_test
        assert 1 + small - 1e-9 <= ratio <= 1 / (1 - small) + 1e-9
far_ratio = gammaincc(9, 600.0) * exp(600) / leading(9, 600.0)
assert abs((far_ratio - 1) * 600 / 8 - 1) < 0.02
# Many oscillators at fixed x: full sum saturates, leading term vanishes.
assert abs(finite_sum(60, 10.0) / exp(10) - 1) < 1e-9
assert leading(60, 10.0) < 1e-15

# Strong-collision matrix, with omega = 1.
edges = np.linspace(0, 40, 401)
middle = 0.5 * (edges[1:] + edges[:-1])
mass = np.diff(gammainc(3, edges))
mass /= mass.sum()


def slowest_loss(reaction):
    matrix = np.outer(mass, np.ones(400)) - np.eye(400) - np.diag(reaction)
    return -np.max(np.linalg.eigvals(matrix).real)


loss = slowest_loss(np.where(middle > 6, 1e6, 0.0))
assert abs(loss / (exp(-6) * finite_sum(3, 6)) - 1) < 1e-4
reaction = 200 * np.clip(1 - 12 / middle, 0, None)**2
predicted = np.sum(mass * reaction / (1 + reaction))
assert abs(slowest_loss(reaction) / predicted - 1) < 2e-3

# Rough inputs for dilute silane in nitrogen.
temperature = 900.0       # K
pressure = 1.0            # Torr
critical_eV = 2.4
diameter_nm = 0.4
bend_cm, stretch_cm = 950.0, 2200.0
prefactor = 1e15          # 1/s
down_eV = 0.05
anharmonic_cm = 35.0
usable_rotation = 0.2
modes = 9

kT = const.k * temperature / const.e
x = critical_eV / kT
reduced_mass = 32 * 28 / (32 + 28) * const.atomic_mass
speed = sqrt(8 * const.k * temperature / (pi * reduced_mass))
density = pressure * const.torr / (const.k * temperature)
omega = density * pi * (diameter_nm * 1e-9)**2 * speed

# Activation energy by differentiation at fixed bath density.


def log_rate(T):
    return 0.5 * log(T) + log(gammaincc(
        modes, critical_eV * const.e / (const.k * T)))


slope = (log_rate(temperature + 0.5) - log_rate(temperature - 0.5))
activation_numeric = kT * temperature * slope
activation = kT * (0.5 + x * leading(modes, x) / finite_sum(modes, x))
assert abs(activation - activation_numeric) < 1e-5


def reduced_quantum(wavenumber, T):
    return const.h * const.c * 100 * wavenumber / (const.k * T)


def levels(threshold, bend, stretch):
    a = np.arange(int((threshold + 45) / bend) + 1)
    b = np.arange(int((threshold + 45) / stretch) + 1)
    wa = comb(a + 4, 4) * np.exp(-a * bend) * (1 - exp(-bend))**5
    wb = comb(b + 3, 3) * np.exp(-b * stretch) * (1 - exp(-stretch))**4
    energy = a[:, None] * bend + b[None, :] * stretch
    weight = wa[:, None] * wb[None, :]
    assert abs(weight.sum() - 1) < 1e-9
    return energy, weight


def rotating_tail(energy, weight, threshold, fraction):
    missing = np.maximum(threshold - energy, 0) / fraction
    return np.sum(weight * gammaincc(1.5, missing))


hb = reduced_quantum(bend_cm, temperature)
hs = reduced_quantum(stretch_cm, temperature)
energy, weight = levels(x, hb, hs)
quantum_tail = weight[energy >= x].sum()
# Small quanta must recover the classical tail shifted by zero-point energy.
fine_energy, fine_weight = levels(x, 0.05 * hb, 0.05 * hs)
zero_point = 0.05 * (5 * hb + 4 * hs) / 2
fine_tail = fine_weight[fine_energy >= x].sum()
assert abs(fine_tail / gammaincc(9, x + zero_point) - 1) < 0.02
fine_rotating = rotating_tail(fine_energy, fine_weight, x, 1.0)
assert abs(fine_rotating / gammaincc(10.5, x + zero_point) - 1) < 0.02


def effective_number(tail, threshold):
    return brentq(lambda s: log(gammaincc(s, threshold)) - log(tail), 1, 9)


s_effective = effective_number(quantum_tail, x)
hot_T = 1100.0
hot_x = critical_eV * const.e / (const.k * hot_T)
hot_energy, hot_weight = levels(
    hot_x, reduced_quantum(bend_cm, hot_T), reduced_quantum(stretch_cm, hot_T))
hot_tail = hot_weight[hot_energy >= hot_x].sum()
s_hot = effective_number(hot_tail, hot_x)

rotation_part = rotating_tail(energy, weight, x, usable_rotation) / quantum_tail
rotation_full = rotating_tail(energy, weight, x, 1.0) / quantum_tail

# Anharmonic stretches, enumerated individually; bends remain harmonic.


def anharmonic_tail(constant_cm):
    n = np.arange(15)
    wave = (stretch_cm + 2 * constant_cm) * n - constant_cm * n * (n + 1)
    one = reduced_quantum(wave, temperature)
    pair = (one[:, None] + one[None, :]).ravel()
    four = (pair[:, None] + pair[None, :]).ravel()
    boltzmann = np.exp(-four)
    above, everything = 0.0, 0.0
    for a in range(61):
        bend_weight = comb(a + 4, 4) * exp(-a * hb)
        everything += bend_weight * boltzmann.sum()
        above += bend_weight * boltzmann[four + a * hb >= x].sum()
    return above / everything


assert abs(anharmonic_tail(0.0) / quantum_tail - 1) < 1e-5
anharmonic_factor = anharmonic_tail(anharmonic_cm) / quantum_tail

# Finite-pressure reduction for strong collisions and the classical k(E).
# With the effective s, this k(E) is too small just above E0, so the factor
# overstates the reduction for a molecule with quantum levels.


def pressure_factor(s):
    def population(y):
        return (x + y)**(s - 1) * exp(-y)

    def reaction_rate(y):
        return prefactor * (y / (x + y))**(s - 1)

    top = quad(lambda y: population(y) * reaction_rate(y)
               / (reaction_rate(y) + omega), 0, 80, limit=300)[0]
    bottom = quad(population, 0, 80, limit=300)[0]
    high_pressure = quad(lambda y: population(y) * reaction_rate(y)
                         / prefactor, 0, 80, limit=300)[0] / gamma(s)
    assert abs(high_pressure - 1) < 1e-6
    return top / bottom


falloff_classical = pressure_factor(modes)
falloff_effective = pressure_factor(s_effective)

# Weak collisions: absorbing-barrier problem, energy unit theta.
# The effective s is fitted to the fraction above E0, not to the local slope
# of the population, so it gives only a rough theta.
theta = kT / (1 - (s_effective - 1) / x)
down = down_eV / theta
up = down / (1 + down)
norm = 1 / (down + up)
depth, cells = 20.0, 1000
width = depth / cells
y = -depth + (np.arange(cells) + 0.5) * width
change = y[None, :] - y[:, None]
distance = np.abs(change)
kernel = np.where(
    change < 0,
    2 * norm * down * np.sinh(width / (2 * down)) * np.exp(-distance / down),
    2 * norm * up * np.sinh(width / (2 * up)) * np.exp(-distance / up))
np.fill_diagonal(kernel, norm * (
    down * (1 - exp(-width / (2 * down)))
    + up * (1 - exp(-width / (2 * up)))))
source = norm * down * np.exp(-(y + depth) / down)
relative_population = np.linalg.solve(np.eye(cells) - kernel, source)
weak_numeric = np.sum(relative_population * np.exp(-y)
                      * norm * up * np.exp(y / up)) * width
weak_factor = (down_eV / (down_eV + theta))**2
assert abs(weak_numeric / weak_factor - 1) < 0.01
shape = 1 - np.exp(y) / (1 + down)
assert np.max(np.abs(relative_population - shape)) < 0.01

print(f"temperature: {temperature:.0f} K; pressure: {pressure:.1f} Torr")
print(f"critical energy E0: {critical_eV:.2f} eV")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"reduced threshold x: {x:.3f}")
print(f"collision diameter: {diameter_nm:.2f} nm")
print(f"mean relative speed: {speed:.1f} m/s")
print(f"bath number density: {density:.4e} 1/m3")
print(f"collision frequency omega: {omega:.4e} 1/s")
print(f"one-oscillator fraction exp(-x): {exp(-x):.4e}")
for s in (2, 3, 5, 9):
    F, L = finite_sum(s, x), leading(s, x)
    print(f"s={s}: full F={F:.5e}, leading L={L:.5e}, F/L={F/L:.4f}")
bound = (modes - 1) / x
print(f"s=9 bounds on F/L: {1+bound:.4f} to {1/(1-bound):.4f}")
for x_test in (100.0, 600.0):
    ratio = finite_sum(modes, x_test) / leading(modes, x_test)
    print(f"s=9, x={x_test:.0f}: F/L={ratio:.5f}")
print(f"one-oscillator activation rate: {omega*exp(-x):.4e} 1/s")
classical_tail = exp(-x) * finite_sum(modes, x)
print(f"s=9 fraction above E0: {classical_tail:.4e}")
print(f"s=9 low-pressure activation rate: {omega*classical_tail:.4e} 1/s")
print(f"s=9 activation energy, formula: {activation:.4f} eV")
print(f"s=9 activation energy, numerical: {activation_numeric:.4f} eV")
print(f"s=9 estimate E0-(s-3/2)kT: {critical_eV-7.5*kT:.4f} eV")
print(f"bend wavenumber (5 modes): {bend_cm:.0f} cm^-1")
print(f"stretch wavenumber (4 modes): {stretch_cm:.0f} cm^-1")
print(f"bend quantum/kT: {hb:.4f}; stretch quantum/kT: {hs:.4f}")
print(f"quantum fraction above E0: {quantum_tail:.4e}")
print(f"quantum enhancement over exp(-x): {quantum_tail*exp(x):.4e}")
print(f"classical/quantum fraction: {classical_tail/quantum_tail:.2f}")
print(f"quantum strong-collision rate: {omega*quantum_tail:.4e} 1/s")
print(f"effective s at {temperature:.0f} K: {s_effective:.3f}")
print(f"effective s at {hot_T:.0f} K: {s_hot:.3f}")
print(f"mean downward step alpha: {down_eV:.3f} eV")
print(f"decay energy theta from effective s: {theta:.4f} eV")
print(f"weak-collision factor, formula: {weak_factor:.4f}")
print(f"weak-collision factor, numerical: {weak_numeric:.4f}")
print(f"quantum rate times weak factor: "
      f"{omega*quantum_tail*weak_factor:.4e} 1/s")
print(f"reaction prefactor A: {prefactor:.1e} 1/s")
print(f"high-pressure limit A exp(-x): {prefactor*exp(-x):.4e} 1/s")
print(f"finite-pressure factor, s=9: {falloff_classical:.4f}")
print(f"finite-pressure factor, effective s: {falloff_effective:.4f}")
print(f"stretch anharmonic constant: {anharmonic_cm:.0f} cm^-1")
print(f"anharmonic/harmonic quantum fraction: {anharmonic_factor:.4f}")
print(f"assumed usable rotational fraction: {usable_rotation:.2f}")
print(f"rotation factor at that fraction: {rotation_part:.4f}")
print(f"rotation factor if all is usable: {rotation_full:.3f}")
print("tests ok")
```

Output:

```
temperature: 900 K; pressure: 1.0 Torr
critical energy E0: 2.40 eV
thermal energy kT: 0.07756 eV
reduced threshold x: 30.945
collision diameter: 0.40 nm
mean relative speed: 1129.6 m/s
bath number density: 1.0729e+22 1/m3
collision frequency omega: 6.0922e+06 1/s
one-oscillator fraction exp(-x): 3.6357e-14
s=2: full F=3.19454e+01, leading L=3.09454e+01, F/L=1.0323
s=3: full F=5.10754e+02, leading L=4.78808e+02, F/L=1.0667
s=5: full F=4.36593e+04, leading L=3.82096e+04, F/L=1.1426
s=9: full F=2.77484e+07, leading L=2.08567e+07, F/L=1.3304
s=9 bounds on F/L: 1.2585 to 1.3487
s=9, x=100: F/L=1.08595
s=9, x=600: F/L=1.01349
one-oscillator activation rate: 2.2150e-07 1/s
s=9 fraction above E0: 1.0089e-06
s=9 low-pressure activation rate: 6.1462e+00 1/s
s=9 activation energy, formula: 1.8427 eV
s=9 activation energy, numerical: 1.8427 eV
s=9 estimate E0-(s-3/2)kT: 1.8183 eV
bend wavenumber (5 modes): 950 cm^-1
stretch wavenumber (4 modes): 2200 cm^-1
bend quantum/kT: 1.5187; stretch quantum/kT: 3.5170
quantum fraction above E0: 1.8105e-09
quantum enhancement over exp(-x): 4.9799e+04
classical/quantum fraction: 557.21
quantum strong-collision rate: 1.1030e-02 1/s
effective s at 900 K: 5.067
effective s at 1100 K: 5.345
mean downward step alpha: 0.050 eV
decay energy theta from effective s: 0.0893 eV
weak-collision factor, formula: 0.1289
weak-collision factor, numerical: 0.1289
quantum rate times weak factor: 1.4213e-03 1/s
reaction prefactor A: 1.0e+15 1/s
high-pressure limit A exp(-x): 3.6357e+01 1/s
finite-pressure factor, s=9: 0.0948
finite-pressure factor, effective s: 0.7559
stretch anharmonic constant: 35 cm^-1
anharmonic/harmonic quantum fraction: 1.1403
assumed usable rotational fraction: 0.20
rotation factor at that fraction: 1.4263
rotation factor if all is usable: 10.602
tests ok
```
